# How AlH2Cl disproportionation measures the failure of bond additivity: a program that tests the result

```python
"""Result under test: for 2 AlH2Cl -> AlH3 + AlHCl2 the reaction energy
D1 = E(0) + E(2) - 2 E(1) vanishes under strict bond additivity.
E(n): energy of AlH(3-n)Cl(n).
Any additive fit to n = 0, 1, 2 has a worst error of at least |D1|/4.
X(n): energy of AlH(3-n)Cl(n) + HCl -> AlH(2-n)Cl(n+1) + H2.
Internal work is in Hartree atomic units; printed energies are in eV.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
from itertools import combinations, product
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, minimize
from pyscf import cc, gto, lib, mp, scf

lib.num_threads(1)
HARTREE_J = const.physical_constants["Hartree energy"][0]
EV = HARTREE_J / const.e
NM = const.physical_constants["Bohr radius"][0] * 1e9
AMU = const.atomic_mass / const.m_e
WAVENUMBER = HARTREE_J / (const.h * const.c * 100)
KJ_PER_EV = const.e * const.N_A / 1000
TEMPERATURE = 500.0
kT = const.k * TEMPERATURE / HARTREE_J
deg = np.pi / 180


def show(text):
    print(text, flush=True)


def reaction(values):
    return values["AlH3"] + values["AlHCl2"] - 2 * values["AlH2Cl"]


# ---------- bond, pair and triple model, by explicit sums ----------
random = np.random.default_rng(7)
terms = {}


def term(group):
    return terms.setdefault("".join(sorted(group)), random.normal())


def model_energy(ligands, highest_order):
    return sum(term(group) for order in range(1, highest_order + 1)
               for group in combinations(ligands, order))


ligand_sets = {"AlH3": "HHH", "AlH2Cl": "HHC", "AlHCl2": "HCC"}
model = [reaction({name: model_energy(ligands, order)
                   for name, ligands in ligand_sets.items()})
         for order in (1, 2, 3)]
pair_part = term("HH") + term("CC") - 2 * term("HC")
triple_part = term("HHH") + term("HCC") - 2 * term("HHC")
assert abs(model[0]) < 1e-12
assert abs(model[1] - pair_part) < 1e-12
assert abs(model[2] - pair_part - triple_part) < 1e-12


# ---------- electronic structure ----------
def place(q, atom_count):
    """Planar positions in bohr: central atom first, then ligands."""
    if atom_count == 2:
        return np.array([[0.0, 0.0, 0.0], [q[0], 0.0, 0.0]])
    single, paired, angle = q if len(q) == 3 else (q[0], q[0], 2 * np.pi / 3)
    x, y = paired * np.cos(angle), paired * np.sin(angle)
    return np.array([[0, 0, 0], [single, 0, 0], [x, y, 0], [x, -y, 0]],
                    dtype=float)


def build(symbols, xyz, basis):
    return gto.M(atom=[(s, tuple(map(float, r))) for s, r in zip(symbols, xyz)],
                 unit="Bohr", basis=basis, verbose=0)


def fitted_hf(symbols, xyz, basis, guess=None):
    mf = scf.RHF(build(symbols, xyz, basis)).density_fit()
    mf.conv_tol = 1e-9
    mf.kernel(dm0=guess)
    assert mf.converged
    return mf


def core_count(symbols):
    return 5 * sum(s in ("Al", "Cl") for s in symbols)


def fitted_mp2(mf, symbols):
    calc = mp.MP2(mf, frozen=core_count(symbols))
    calc.kernel()
    return float(calc.e_tot)


def relax(symbols, start, stiffness):
    """Minimize the HF energy; stiffness only preconditions the search."""
    scale = np.sqrt(np.array(stiffness))
    memory = {"density": None}

    def energy_and_slope(scaled):
        q = scaled / scale
        mf = fitted_hf(symbols, place(q, len(symbols)), "def2-svp",
                       memory["density"])
        memory["density"] = mf.make_rdm1()
        gradient = mf.nuc_grad_method().kernel()
        slope = []
        for i in range(len(q)):
            step = np.zeros(len(q))
            step[i] = 1e-5
            shift = (place(q + step, len(symbols))
                     - place(q - step, len(symbols))) / 2e-5
            slope.append(np.sum(gradient * shift))
        return float(mf.e_tot), np.array(slope) / scale

    found = minimize(energy_and_slope, np.array(start) * scale, jac=True,
                     method="BFGS", options={"gtol": 1e-3})
    assert np.max(np.abs(found.jac)) <= 1e-3
    return found.x / scale, memory["density"]


species = {
    "AlH3": (["Al", "H", "H", "H"], [3.00], [0.39]),
    "AlH2Cl": (["Al", "Cl", "H", "H"], [3.97, 2.98, 117.5 * deg],
               [0.18, 0.26, 0.30]),
    "AlHCl2": (["Al", "H", "Cl", "Cl"], [2.96, 3.94, 121.5 * deg],
               [0.13, 0.36, 0.30]),
    "HCl": (["Cl", "H"], [2.42], [0.36]),
    "H2": (["H", "H"], [1.41], [0.40]),
}
series = ["AlH3", "AlH2Cl", "AlHCl2"]
shape, positions, small_mf = {}, {}, {}
hf_small, mp2_small, hf_large, mp2_large = {}, {}, {}, {}
show("Main level: MP2/def2-TZVP at HF/def2-SVP geometries")
for name, (symbols, start, stiffness) in species.items():
    shape[name], density = relax(symbols, start, stiffness)
    positions[name] = place(shape[name], len(symbols))
    if name in series:
        small_mf[name] = fitted_hf(symbols, positions[name], "def2-svp", density)
        hf_small[name] = float(small_mf[name].e_tot)
        mp2_small[name] = fitted_mp2(small_mf[name], symbols)
    large_mf = fitted_hf(symbols, positions[name], "def2-tzvp")
    hf_large[name] = float(large_mf.e_tot)
    mp2_large[name] = fitted_mp2(large_mf, symbols)
    show(f"E({name}) = {mp2_large[name] * EV:.4f} eV")

show(f"AlH3: Al-H = {shape['AlH3'][0] * NM:.4f} nm")
q = shape["AlH2Cl"]
show(f"AlH2Cl: Al-Cl = {q[0] * NM:.4f} nm, Al-H = {q[1] * NM:.4f} nm")
show(f"AlH2Cl: angle Cl-Al-H = {q[2] / deg:.2f} degrees")
q = shape["AlHCl2"]
show(f"AlHCl2: Al-H = {q[0] * NM:.4f} nm, Al-Cl = {q[1] * NM:.4f} nm")
show(f"AlHCl2: angle H-Al-Cl = {q[2] / deg:.2f} degrees")

D1 = reaction(mp2_large)
exchange = [mp2_large[series[n + 1]] + mp2_large["H2"]
            - mp2_large[series[n]] - mp2_large["HCl"] for n in range(2)]
show(f"D1, main level = {D1 * EV:.4f} eV")
show(f"D1, main level = {D1 * EV * KJ_PER_EV:.2f} kJ/mol")
for n, value in enumerate(exchange):
    show(f"Exchange energy X({n}) = {value * EV:.4f} eV")
show(f"D1 / X(0) = {100 * D1 / exchange[0]:.2f} percent")

# ---------- best additive fit, found by linear programming ----------
reference = mp2_large["HCl"] - mp2_large["H2"]
rows, limits = [], []
for n, name in enumerate(series):
    value = (mp2_large[name] - mp2_large["AlH3"] - n * reference) * EV
    rows += [[-1, -n, -1], [1, n, -1]]
    limits += [-value, value]
fit = linprog([0, 0, 1], A_ub=rows, b_ub=limits,
              bounds=[(None, None), (None, None), (0, None)], method="highs")
assert fit.success and abs(fit.fun - abs(D1) * EV / 4) < 1e-6
show(f"Smallest worst error of additive fit = {fit.fun:.4f} eV")

# ---------- random placement against energy ----------
counts = [0] * 4
for arrangement in product((0, 1), repeat=3):
    counts[sum(arrangement)] += 1
random_constant = counts[0] * counts[2] / counts[1]**2
rotations = {"AlH3": 6, "AlH2Cl": 2, "AlHCl2": 2}
symmetry_constant = rotations["AlH2Cl"]**2 / (
    rotations["AlH3"] * rotations["AlHCl2"])
assert abs(random_constant - symmetry_constant) < 1e-12
show(f"Temperature = {TEMPERATURE:.0f} K, kT = {kT * EV:.4f} eV")
show(f"K, random placement = {random_constant:.4f} (no unit)")
show(f"K, with D1 alone = {random_constant * np.exp(-D1 / kT):.4f} (no unit)")

# ---------- the single out-of-plane mode of each molecule ----------
zero_point = {}
for name in series:
    symbols, xyz = species[name][0], positions[name]
    masses = np.array(
        small_mf[name].mol.atom_mass_list(isotope_avg=True)) * AMU
    root = np.sqrt(masses)
    rigid = np.array([root, root * xyz[:, 0], root * xyz[:, 1]])
    mode = np.linalg.svd(rigid, full_matrices=True)[2][-1]
    heights = mode / root
    amplitude = 0.08 / np.max(np.abs(heights))
    bent = xyz.copy()
    bent[:, 2] = amplitude * heights
    rise = fitted_hf(symbols, bent, "def2-svp",
                     small_mf[name].make_rdm1()).e_tot - hf_small[name]
    assert rise > 0
    frequency = np.sqrt(2 * rise) / amplitude
    zero_point[name] = frequency / 2
    show(f"Out-of-plane mode of {name} = {frequency * WAVENUMBER:.0f} cm^-1")
show("Zero-point change, out-of-plane modes only = "
     f"{reaction(zero_point) * EV:.4f} eV")

# ---------- chlorine-bridged dimer at an assumed geometry ----------
bridge, bridge_angle, terminal, terminal_angle = 0.230, 88.0, 0.157, 128.0
al_x = bridge * np.cos(bridge_angle * deg / 2)
cl_y = bridge * np.sin(bridge_angle * deg / 2)
h_x = al_x + terminal * np.cos(terminal_angle * deg / 2)
h_z = terminal * np.sin(terminal_angle * deg / 2)
dimer_symbols = ["Al", "Al", "Cl", "Cl", "H", "H", "H", "H"]
dimer_xyz = np.array([[al_x, 0, 0], [-al_x, 0, 0], [0, cl_y, 0],
                      [0, -cl_y, 0], [h_x, 0, h_z], [h_x, 0, -h_z],
                      [-h_x, 0, h_z], [-h_x, 0, -h_z]]) / NM
dimer_mf = fitted_hf(dimer_symbols, dimer_xyz, "def2-svp")
binding_hf = 2 * hf_small["AlH2Cl"] - dimer_mf.e_tot
binding_mp2 = 2 * mp2_small["AlH2Cl"] - fitted_mp2(dimer_mf, dimer_symbols)
assert binding_mp2 > abs(D1)
show(f"Dimer input: Al-Cl = {bridge:.3f} nm, Al-H = {terminal:.3f} nm")
show(f"Dimer input: Cl-Al-Cl = {bridge_angle:.0f} degrees, "
     f"H-Al-H = {terminal_angle:.0f} degrees")
show(f"Dimer binding, HF/def2-SVP = {binding_hf * EV:.2f} eV")
show(f"Dimer binding, MP2/def2-SVP = {binding_mp2 * EV:.2f} eV")

# ---------- conventional integrals and CCSD(T) ----------
mp2_plain, ccsdt_plain = {}, {}
for name in series:
    symbols = species[name][0]
    mf = scf.RHF(build(symbols, positions[name], "def2-svp"))
    mf.conv_tol = 1e-9
    mf.kernel(dm0=small_mf[name].make_rdm1())
    coupled = cc.CCSD(mf, frozen=core_count(symbols))
    coupled.kernel()
    assert mf.converged and coupled.converged
    mp2_plain[name] = float(mf.e_tot + coupled.emp2)
    ccsdt_plain[name] = float(coupled.e_tot + coupled.ccsd_t())
fitting_error = abs(reaction(mp2_small) - reaction(mp2_plain))
assert fitting_error * EV < 2e-3
assert abs(D1) > fitting_error
correlation_shift = reaction(ccsdt_plain) - reaction(mp2_plain)
D1_composite = D1 + correlation_shift
show(f"D1, HF/def2-SVP = {reaction(hf_small) * EV:.4f} eV")
show(f"D1, HF/def2-TZVP = {reaction(hf_large) * EV:.4f} eV")
show(f"D1, MP2/def2-SVP = {reaction(mp2_small) * EV:.4f} eV")
show(f"D1, CCSD(T)/def2-SVP = {reaction(ccsdt_plain) * EV:.4f} eV")
show(f"Basis shift, MP2 SVP to TZVP = {(D1 - reaction(mp2_small)) * EV:.4f} eV")
show(f"CCSD(T) - MP2 shift, def2-SVP = {correlation_shift * EV:.4f} eV")
show(f"D1, composite = {D1_composite * EV:.4f} eV")
show(f"D1, composite = {D1_composite * EV * KJ_PER_EV:.2f} kJ/mol")
show(f"Density-fitting error in D1 = {fitting_error * EV:.6f} eV")
show("every check passed")
```

Running it gives:

```
Main level: MP2/def2-TZVP at HF/def2-SVP geometries
E(AlH3) = -6632.1089 eV
E(AlH2Cl) = -19127.5104 eV
E(AlHCl2) = -31622.8484 eV
E(HCl) = -12525.2479 eV
E(H2) = -31.5598 eV
AlH3: Al-H = 0.1580 nm
AlH2Cl: Al-Cl = 0.2110 nm, Al-H = 0.1567 nm
AlH2Cl: angle Cl-Al-H = 117.78 degrees
AlHCl2: Al-H = 0.1555 nm, Al-Cl = 0.2094 nm
AlHCl2: angle H-Al-Cl = 120.85 degrees
D1, main level = 0.0634 eV
D1, main level = 6.12 kJ/mol
Exchange energy X(0) = -1.7134 eV
Exchange energy X(1) = -1.6499 eV
D1 / X(0) = -3.70 percent
Smallest worst error of additive fit = 0.0159 eV
Temperature = 500 K, kT = 0.0431 eV
K, random placement = 0.3333 (no unit)
K, with D1 alone = 0.0765 (no unit)
Out-of-plane mode of AlH3 = 766 cm^-1
Out-of-plane mode of AlH2Cl = 664 cm^-1
Out-of-plane mode of AlHCl2 = 501 cm^-1
Zero-point change, out-of-plane modes only = -0.0037 eV
Dimer input: Al-Cl = 0.230 nm, Al-H = 0.157 nm
Dimer input: Cl-Al-Cl = 88 degrees, H-Al-H = 128 degrees
Dimer binding, HF/def2-SVP = 1.09 eV
Dimer binding, MP2/def2-SVP = 1.43 eV
D1, HF/def2-SVP = 0.0824 eV
D1, HF/def2-TZVP = 0.0833 eV
D1, MP2/def2-SVP = 0.0565 eV
D1, CCSD(T)/def2-SVP = 0.0595 eV
Basis shift, MP2 SVP to TZVP = 0.0069 eV
CCSD(T) - MP2 shift, def2-SVP = 0.0035 eV
D1, composite = 0.0669 eV
D1, composite = 6.46 kJ/mol
Density-fitting error in D1 = 0.000487 eV
every check passed
```
